# Neutral donor–acceptor pairs: net doping, carriers and mobility: a program that tests the result

```python
"""
Result under test: pairing ionized donors with ionized acceptors into neutral
pairs keeps the net doping M = N_D - N_A of a closed crystal. Carriers stay
fixed only for full ionization; otherwise n rises. Ion scattering weakens.
With a donor reservoir, pairing changes the net doping itself.
Symbols: D, A = unpaired donors, acceptors; P = pairs; K = pairing constant;
n = electrons; n1 = (Nc/g) exp(-Eb/kT); kappa = inverse screening length;
a = separation in a pair; x = energy/kT. SI units unless a name says otherwise.
Example: lithium donors and boron acceptors in silicon, rough typical inputs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gamma, gammaln, spherical_jn, spherical_yn

e, hbar, kB, m0 = sc.e, sc.hbar, sc.k, sc.m_e
CM3 = 1e6                       # one per cm3 in per m3
eps_r = 11.7
eps = eps_r * sc.epsilon_0
m_long, m_trans, valleys = 0.92, 0.19, 6
m_cond = 3 / (2 / m_trans + 1 / m_long)
m_dos = (m_long * m_trans**2) ** (1 / 3)
lattice_const = 0.543e-9
gap_eV, acceptor_eV, hole_dos_mass = 1.12, 0.045, 1.0
donor_eV, donor_g = 0.032, 12
mu_lattice = 0.14               # m2/Vs
N_D, N_A = 1.0e17 * CM3, 0.8e17 * CM3
M = N_D - N_A
T_room, T_cold, T_bath = 300.0, 77.0, 400.0


def band_density(mass, T, count=1):
    return 2 * count * (mass * m0 * kB * T / (2 * np.pi * hbar**2)) ** 1.5


def n1_value(T, binding=donor_eV):
    return (band_density(m_dos, T, valleys) / donor_g
            * np.exp(-binding * e / (kB * T)))


def carriers(T, A, binding=donor_eV):
    """Electron density from the quadratic law at fixed net doping M."""
    n1 = n1_value(T, binding)
    b = A + n1
    return 2 * n1 * M / (b + np.sqrt(b * b + 4 * n1 * M))


def carriers_fermi(T, D, A):
    """Electron density from the Fermi level: Fermi-Dirac band electrons,
    Boltzmann holes, donor ground level only."""
    kT = kB * T / e
    Nc = band_density(m_dos, T, valleys)
    Nv = band_density(hole_dos_mass, T)

    def electrons(eta):
        f = lambda y: 2 * y * y * expit(eta - y * y)
        return Nc * 2 / np.sqrt(np.pi) * quad(f, 0, 8, epsabs=0,
                                              epsrel=1e-10)[0]

    def charge(eta):
        plus = D / (1 + donor_g * np.exp(eta + donor_eV / kT))
        minus = A / (1 + 4 * np.exp(-eta - (gap_eV - acceptor_eV) / kT))
        holes = Nv * np.exp(-eta - gap_eV / kT)
        return (plus + holes - minus - electrons(eta)) / (D + A)

    return electrons(brentq(charge, -25, 3, xtol=1e-13, rtol=1e-13))


def coulomb_radius(T):
    return e**2 / (4 * np.pi * eps * kB * T)


# Distances from a lattice atom to the tetrahedral interstitial sites
grid = np.arange(-12, 13)
ijk = np.array(np.meshgrid(grid, grid, grid)).reshape(3, -1).T
fcc = ijk[ijk.sum(axis=1) % 2 == 0] / 2
sites = np.vstack([fcc + 0.5, fcc + 0.75])
site_r = np.sort(np.linalg.norm(sites, axis=1)) * lattice_const
site_volume = lattice_const**3 / 8
a_pair = site_r[0]


def pairing_constant(T, cutoff=0.5):
    Rc = coulomb_radius(T)
    r = site_r[site_r < cutoff * Rc]
    return site_volume * np.exp(Rc / r).sum()


def pairs(D, A, K):
    b = D + A + 1 / K
    return 2 * D * A / (b + np.sqrt(b * b - 4 * D * A))


# --- Pairing equilibrium
K_room = pairing_constant(T_room)
Rc_room = coulomb_radius(T_room)
inside = (site_r < Rc_room / 2).sum() * site_volume
assert abs(inside / (4 / 3 * np.pi * (Rc_room / 2) ** 3) - 1) < 0.05
for T in (T_room, T_bath):
    assert abs(pairing_constant(T, 0.25) / pairing_constant(T) - 1) < 0.01
first_shell = (4 * site_volume * np.exp(Rc_room / a_pair)) / K_room
count_D, count_A, weight = 1000, 800, 0.005
j = np.arange(count_A + 1)
logw = (gammaln(count_D + 1) - gammaln(count_D - j + 1) + gammaln(count_A + 1)
        - gammaln(count_A - j + 1) - gammaln(j + 1) + j * np.log(weight))
prob = np.exp(logw - logw.max())
mean_pairs = (j * prob).sum() / prob.sum()
assert abs(mean_pairs / pairs(count_D, count_A, weight) - 1) < 2e-3
P = pairs(N_D, N_A, K_room)
A_free = N_A - P

# --- Carriers: quadratic law against the Fermi-level solution
for T in (T_room, T_cold):
    for A in (N_A, A_free):
        assert abs(carriers_fermi(T, M + A, A) / carriers(T, A) - 1) < 5e-3
n_before, n_after = carriers(T_room, N_A), carriers(T_room, A_free)
n_cold_before, n_cold_after = carriers(T_cold, N_A), carriers(T_cold, A_free)
step = 0.02 * N_A
A_mid = 0.5 * N_A
slope = (np.log(carriers_fermi(T_room, M + A_mid - step, A_mid - step))
         - np.log(carriers_fermi(T_room, M + A_mid + step, A_mid + step))
         ) / (2 * step)
n_mid = carriers(T_room, A_mid)
assert abs(slope * (n1_value(T_room) + A_mid + 2 * n_mid) - 1) < 0.01
dilute = 1e-3                   # nearly full ionization: n must not move
dilute_ratio = (carriers_fermi(T_room, dilute * (M + A_free), dilute * A_free)
                / carriers_fermi(T_room, dilute * N_D, dilute * N_A))
assert abs(dilute_ratio - 1) < 3e-4


# --- Can a pair bind a carrier? Lowest eigenvalue of L^2 - 2 mu cos(theta)
def angular_lowest(mu):
    l = np.arange(20)
    off = -2 * mu * (l[:-1] + 1) / np.sqrt((2 * l[:-1] + 1) * (2 * l[:-1] + 3))
    H = np.diag(l * (l + 1.0)) + np.diag(off, 1) + np.diag(off, -1)
    return np.linalg.eigvalsh(H)[0]


mu_crit = brentq(lambda mu: angular_lowest(mu) + 0.25, 0.1, 2)
assert abs(mu_crit / np.sqrt(3 / 8) - 1) < 0.06     # second-order estimate


def bohr_radius(mass):
    return 4 * np.pi * eps * hbar**2 / (mass * m0 * e**2)


a_crit = mu_crit * bohr_radius(m_long)
assert a_pair < a_crit


# --- Scattering rates
def kappa_of(n, T=T_room):
    return np.sqrt(n * e**2 / (eps * kB * T))


def wave_number(x, mass=m_cond):
    return np.sqrt(2 * mass * m0 * x * kB * T_room) / hbar


def log_term(k, kappa):
    b = 4 * k**2 / kappa**2
    return np.log1p(b) - b / (1 + b)


def prefactor(k, mass=m_cond):
    return mass * m0 * e**4 / (4 * np.pi * hbar**3 * k**3 * eps**2)


def ion_rate(k, kappa, mass=m_cond):
    """Momentum relaxation rate for one ion per unit volume."""
    return prefactor(k, mass) * log_term(k, kappa) / 2


def pair_weight(qa):
    return 2 * (1 - np.sinc(qa / np.pi))


nodes, node_w = np.polynomial.legendre.leggauss(60)


def pair_rate(k, kappa, mass=m_cond):
    """Momentum relaxation rate for one pair per unit volume."""
    k = np.asarray(k, dtype=float)
    q = k[..., None] * (nodes + 1)
    f = q**3 / (q**2 + kappa**2) ** 2 * pair_weight(q * a_pair)
    return prefactor(k, mass) * k * (f * node_w).sum(axis=-1)


kap = kappa_of(n_before)
k3 = float(wave_number(3.0))


def q_integral(weight_function):
    s = kap                     # dimensionless variable t = q/kappa
    f = lambda t: t**3 / (t * t + 1) ** 2 * weight_function(t * s)
    return quad(f, 0, 2 * k3 / s, limit=2000, epsabs=1e-9)[0]


assert abs(q_integral(lambda q: 1.0) / (log_term(k3, kap) / 2) - 1) < 1e-6
for qa in (0.3, 2.0, 7.0):
    avg = quad(lambda c: abs(1 - np.exp(1j * qa * c)) ** 2 / 2, -1, 1)[0]
    assert abs(avg - pair_weight(qa)) < 1e-8
pair_exact = q_integral(lambda q: pair_weight(q * a_pair))
assert abs(prefactor(k3) * pair_exact / float(pair_rate(k3, kap)) - 1) < 1e-3
far = q_integral(lambda q: pair_weight(q * 1e-6))
assert abs(far / log_term(k3, kap) - 1) < 0.02      # far apart: two ions
pair_to_ions = pair_exact / log_term(k3, kap)
dipole_formula = (2 * k3**2 * a_pair**2 / 3) / log_term(k3, kap)
assert abs(dipole_formula / pair_to_ions - 1) < 0.04


# --- Transport cross-section from phase shifts, lengths in nm
def phase_shift_section(sign, strength, lmax=150, h=0.04):
    k, kp = k3 * 1e-9, kap * 1e-9
    aB = bohr_radius(m_cond) * 1e9
    l = np.arange(lmax + 2)
    steps = int(12 / kp / h)
    inverse = np.zeros(len(l))

    def T_num(i):
        r = i * h
        U = sign * strength * 2 / aB * np.exp(-kp * r) / r
        return -(h * h / 12) * (k * k - U - l * (l + 1) / r**2)

    for i in range(1, steps):
        t = T_num(i)
        R = (2 + 10 * t) / (1 - t) - inverse
        inverse = np.where(t > 0.3, 0.0, 1 / R)
    ratio = R * (1 - T_num(steps - 1)) / (1 - T_num(steps))
    z1, z2 = k * h * (steps - 1), k * h * steps
    j1, j2 = z1 * spherical_jn(l, z1), z2 * spherical_jn(l, z2)
    y1, y2 = z1 * spherical_yn(l, z1), z2 * spherical_yn(l, z2)
    delta = np.arctan2(ratio * j1 - j2, ratio * y1 - y2)
    terms = (l[:-1] + 1) * np.sin(delta[:-1] - delta[1:]) ** 2
    return 4 * np.pi / k**2 * terms.sum()


speed = hbar * k3 / (m_cond * m0)
born_nm2 = ion_rate(k3, kap) / speed * 1e18
weak = 0.05
weak_mean = (phase_shift_section(-1, weak) + phase_shift_section(1, weak)) / 2
weak_ratio = weak_mean / (weak**2 * born_nm2)
assert abs(weak_ratio - 1) < 0.015
attract = phase_shift_section(-1, 1.0) / born_nm2
repel = phase_shift_section(1, 1.0) / born_nm2


# --- Mobility
def mobility(n, A, P, lattice=True, mass=m_cond, f_att=1.0, f_rep=1.0):
    x = np.linspace(0.005, 40, 8000)
    k, kappa = wave_number(x, mass), kappa_of(n)
    rate = ((n + A) * f_att + A * f_rep) * ion_rate(k, kappa, mass)
    if P > 0:
        rate = rate + P * pair_rate(k, kappa, mass)
    if lattice:
        tau0 = mu_lattice * m_cond * m0 / e * gamma(2.5) / gamma(2)
        rate = rate + np.sqrt(x) / tau0
    f = x**1.5 * np.exp(-x) / rate
    mean_tau = ((f[1:] + f[:-1]) / 2 * np.diff(x)).sum() / gamma(2.5)
    return e * mean_tau / (m_cond * m0)


assert abs(mobility(1.0, 0.0, 0.0) / mu_lattice - 1) < 2e-3
mu_ion = mobility(n_before, N_A, 0, lattice=False)
tau3 = 1 / ((n_before + 2 * N_A) * ion_rate(k3, kap))
mu_ion_estimate = (e / (m_cond * m0) * tau3 / 3**1.5
                   * gamma(4) / gamma(2.5))
assert abs(mu_ion_estimate / mu_ion - 1) < 0.05
mu_before = mobility(n_before, N_A, 0)
mu_after = mobility(n_after, A_free, P)
mu_no_dipole = mobility(n_after, A_free, 0)
mu_ion_after = mobility(n_after, A_free, P, lattice=False)
gain_n, gain_mu = n_after / n_before, mu_after / mu_before
assert gain_mu > gain_n > 1

# --- Sizes of neglected effects
gain_born = (mobility(n_after, A_free, P, f_att=attract, f_rep=repel)
             / mobility(n_before, N_A, 0, f_att=attract, f_rep=repel))
gain_mass = (mobility(n_after, A_free, P, mass=m_dos)
             / mobility(n_before, N_A, 0, mass=m_dos))
K_weak = K_room * np.exp(-0.1 * e / (kB * T_room))
P_weak = pairs(N_D, N_A, K_weak)
n_weak = carriers(T_room, N_A - P_weak)
gain_weak = mobility(n_weak, N_A - P_weak, P_weak) / mu_before
shallow = donor_eV - 0.010
gain_shallow = [carriers(T, A_free, shallow) / carriers(T, N_A, shallow)
                for T in (T_room, T_cold)]
degeneracy = n_after / (np.sqrt(8) * band_density(m_dos, T_room, valleys))

# --- Open crystal: the bath fixes (ionized donors) x (electrons)
K_bath = pairing_constant(T_bath)
C = N_D * M
n_open = brentq(lambda n: (n + N_A / (1 + K_bath * C / n) - C / n) / N_D,
                0.01 * N_D, 10 * N_D, xtol=1e10)
unit = N_D


def kinetics(t, y, supply):
    D, Pk = y
    A = N_A / unit - Pk
    n = D - A
    forward = K_bath * unit * D * A - Pk
    return [supply * (C / unit**2 / n - D) - forward, forward]


final = {}
for supply in (0.0, 1.0):
    run = solve_ivp(kinetics, (0, 200), [1.0, 0.0], args=(supply,),
                    method="LSODA", rtol=1e-9, atol=1e-11)
    D_end, P_end = run.y[:, -1]
    final[supply] = (D_end - N_A / unit + P_end) * unit
assert abs(final[0.0] / M - 1) < 1e-6
assert abs(final[1.0] / n_open - 1) < 1e-5
donors_open = C / n_open + N_A - N_A / (1 + K_bath * C / n_open)
assert abs((donors_open - N_A) / n_open - 1) < 1e-6


def show(label, value, unit_name="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


print("INPUTS (rough typical values for silicon)")
show("Donors N_D", N_D / CM3, "cm^-3")
show("Acceptors N_A", N_A / CM3, "cm^-3")
show("Net doping M", M / CM3, "cm^-3")
show("Relative permittivity", eps_r)
show("Longitudinal, transverse mass", m_long, f"and {m_trans} m0")
show("Conductivity mass", m_cond, "m0")
show("Density-of-states mass, one valley", m_dos, "m0")
show("Lattice constant", lattice_const * 1e9, "nm")
show("Donor binding energy", donor_eV * 1e3, f"meV, states g = {donor_g}")
show("Lattice mobility", mu_lattice * 1e4, "cm2/Vs", ".0f")
print("PAIRING AT 300 K")
show("Coulomb radius R_c", Rc_room * 1e9, "nm")
show("Pair separation a", a_pair * 1e9, "nm")
show("Point-charge binding", e / (4 * np.pi * eps * a_pair), "eV")
show("Pairing constant K", K_room * CM3, "cm3")
show("Share of K from nearest sites", 100 * first_shell, "%")
show("Pairs P", P / CM3, "cm^-3", ".4g")
show("Acceptors left unpaired", A_free / CM3, "cm^-3")
show("Critical dipole mu", mu_crit, "", ".4f")
show("Critical separation, heaviest mass", a_crit * 1e9, "nm")
print("CARRIERS")
show("n1 at 300 K", n1_value(T_room) / CM3, "cm^-3")
show("n at 300 K before pairing", n_before / CM3, "cm^-3", ".4g")
show("n at 300 K after pairing", n_after / CM3, "cm^-3", ".4g")
show("Carrier gain at 300 K", gain_n, "", ".3f")
show("Carrier gain, all densities / 1000", dilute_ratio, "", ".5f")
show("False net doping if only acceptors vanished", (N_D - A_free) / CM3, "cm^-3")
show("n1 at 77 K", n1_value(T_cold) / CM3, "cm^-3")
show("n at 77 K before pairing", n_cold_before / CM3, "cm^-3")
show("n at 77 K after pairing", n_cold_after / CM3, "cm^-3")
show("Carrier gain at 77 K", n_cold_after / n_cold_before)
print("SCATTERING AT 300 K")
show("Screening length before pairing", 1e9 / kap, "nm")
show("Wave number at energy 3kT", k3 * 1e-9, "nm^-1")
show("Pair rate / rate of two ions at 3kT", 100 * pair_to_ions, "%")
show("Ion-limited mobility before", mu_ion * 1e4, "cm2/Vs", ".0f")
show("Same, estimate at 3kT", mu_ion_estimate * 1e4, "cm2/Vs", ".0f")
show("Ion+pair-limited mobility after", mu_ion_after * 1e4, "cm2/Vs", ".0f")
show("Total mobility before", mu_before * 1e4, "cm2/Vs", ".0f")
show("Total mobility after", mu_after * 1e4, "cm2/Vs", ".0f")
show("Total after, pairs not scattering", mu_no_dipole * 1e4, "cm2/Vs", ".0f")
show("Mobility gain", gain_mu, "", ".3f")
show("Conductivity gain", gain_n * gain_mu, "", ".3f")
print("NEGLECTED EFFECTS")
show("Phase-shift/Born, weak coupling", weak_ratio, "", ".4f")
show("Phase-shift/Born, donor ion", attract, f"; acceptor ion {repel:.3g}")
show("Mobility gain with these factors", gain_born, "", ".3f")
show("Mobility gain, heavier scattering mass", gain_mass, "", ".3f")
show("Paired acceptors, binding -0.1 eV", 100 * P_weak / N_A,
     f"%, mobility gain {gain_weak:.3f}")
show("Carrier gain, donor 10 meV shallower, 300 K", gain_shallow[0],
     f"; 77 K {gain_shallow[1]:.3g}", ".3f")
show("Degeneracy correction n/(sqrt(8) Nc)", degeneracy, "", ".1e")
print("OPEN CRYSTAL, LITHIUM BATH AT 400 K")
show("K at 400 K", K_bath * CM3, "cm3")
show("Net doping without, with pairing", M / CM3,
     f"and {n_open / CM3:.3g} cm^-3")
show("Total donors with pairing", donors_open / CM3, "cm^-3")
print("PASS")
```

Output:

```
INPUTS (rough typical values for silicon)
Donors N_D: 1e+17 cm^-3
Acceptors N_A: 8e+16 cm^-3
Net doping M: 2e+16 cm^-3
Relative permittivity: 11.7
Longitudinal, transverse mass: 0.92 and 0.19 m0
Conductivity mass: 0.258 m0
Density-of-states mass, one valley: 0.321 m0
Lattice constant: 0.543 nm
Donor binding energy: 32 meV, states g = 12
Lattice mobility: 1400 cm2/Vs
PAIRING AT 300 K
Coulomb radius R_c: 4.76 nm
Pair separation a: 0.235 nm
Point-charge binding: 0.523 eV
Pairing constant K: 5.47e-14 cm3
Share of K from nearest sites: 90.9 %
Pairs P: 7.993e+16 cm^-3
Acceptors left unpaired: 7.28e+13 cm^-3
Critical dipole mu: 0.6393
Critical separation, heaviest mass: 0.43 nm
CARRIERS
n1 at 300 K: 6.63e+17 cm^-3
n at 300 K before pairing: 1.744e+16 cm^-3
n at 300 K after pairing: 1.943e+16 cm^-3
Carrier gain at 300 K: 1.114
Carrier gain, all densities / 1000: 1.00012
False net doping if only acceptors vanished: 9.99e+16 cm^-3
n1 at 77 K: 2.39e+15 cm^-3
n at 77 K before pairing: 5.77e+14 cm^-3
n at 77 K after pairing: 5.79e+15 cm^-3
Carrier gain at 77 K: 10
SCATTERING AT 300 K
Screening length before pairing: 31 nm
Wave number at energy 3kT: 0.725 nm^-1
Pair rate / rate of two ions at 3kT: 0.29 %
Ion-limited mobility before: 3857 cm2/Vs
Same, estimate at 3kT: 3923 cm2/Vs
Ion+pair-limited mobility after: 34526 cm2/Vs
Total mobility before: 770 cm2/Vs
Total mobility after: 1201 cm2/Vs
Total after, pairs not scattering: 1202 cm2/Vs
Mobility gain: 1.560
Conductivity gain: 1.738
NEGLECTED EFFECTS
Phase-shift/Born, weak coupling: 0.9996
Phase-shift/Born, donor ion: 0.946 ; acceptor ion 0.873
Mobility gain with these factors: 1.524
Mobility gain, heavier scattering mass: 1.534
Paired acceptors, binding -0.1 eV: 96.3 %, mobility gain 1.516
Carrier gain, donor 10 meV shallower, 300 K: 1.079 ; 77 K 4.41
Degeneracy correction n/(sqrt(8) Nc): 2.5e-04
OPEN CRYSTAL, LITHIUM BATH AT 400 K
K at 400 K: 3.79e-16 cm3
Net doping without, with pairing: 2e+16 and 4.26e+16 cm^-3
Total donors with pairing: 1.23e+17 cm^-3
PASS
```
